# How Large Are the Wavevectors That Carry Heat Across 10 nm?

**Question.** Two thick, flat, parallel bodies near room temperature face each other across a vacuum gap \(d=10\) nm. Which wavevectors along the surfaces carry the radiative heat, how do they compare with the free-space wavevector at a wavelength of 10 µm, and how does the comparison change with gap, wavelength and material?

**Answer.**

## The free-space limit

Let \(k\) be the wavevector component parallel to the surfaces, in radians per unit length, and let fields vary as \(e^{i(kx-\omega t)}f(z)\), with \(z\) across the gap. The vacuum wave equation gives

\[
f''=(k^2-k_0^2)f,\qquad k_0=\frac{\omega}{c}=\frac{2\pi}{\lambda}.
\]

For \(k<k_0\) the solutions oscillate and the wave can travel to any distance. For \(k>k_0\) they are

\[
f=Ae^{-\kappa z}+Be^{\kappa z},\qquad \kappa=\sqrt{k^2-k_0^2}.
\]

These are evanescent fields, and far-field radiation contains none of them. The wavelength of 10 µm is a sensible thermal reference: at 300 K the blackbody spectrum per unit wavelength peaks at 9.66 µm. There,

\[
k_0=\frac{2\pi}{10\ \mu\mathrm m}=0.628\ \mu\mathrm m^{-1}.
\]

## How heat tunnels through the gap

One evanescent term alone carries no energy across the gap. For s polarisation take \(f\) as the electric field along \(y\), for p polarisation the magnetic field along \(y\). In vacuum the energy flux along \(z\) is proportional to

\[
\mathrm{Im}(f^*f')=\kappa\,\mathrm{Im}(A^*B-B^*A)=2\kappa\,\mathrm{Im}(A^*B),
\]

so both terms are needed. Body 1 ends at \(z=0\), body 2 begins at \(z=d\), and their reflection coefficients seen from the gap are \(r_1\) and \(r_2\). Reflection at body 2 requires \(Be^{\kappa d}=r_2Ae^{-\kappa d}\), or \(B=r_2e^{-2\kappa d}A\). If body 1 emits a field of amplitude \(a\), then \(A=a+r_1B\), and

\[
A=\frac{a}{D},\qquad D=1-r_1r_2e^{-2\kappa d}.
\]

The flux from body 1 into body 2 is therefore

\[
2\kappa\,\langle|a|^2\rangle\,\frac{\mathrm{Im}\,r_2\;e^{-2\kappa d}}{|D|^2}.
\]

The emission strength \(\langle|a|^2\rangle\) follows from thermal balance. For reciprocal bodies at equal temperature, the two opposite flows cancel for each frequency, \(k\) and polarisation. The reverse flow has the same form with the labels exchanged, so \(\langle|a|^2\rangle/\mathrm{Im}\,r\) is the same for all bodies. One convenient body fixes it.

Take a lossless dielectric of permittivity \(\varepsilon\), large enough that waves with this \(k\) propagate inside it with normal wavevector \(q\). Let \(s=q\) for s polarisation and \(s=q/\varepsilon\) for p polarisation. An incoming wave of unit amplitude carries flux \(s\) in the units used above. With reflected amplitude \(R\) and transmitted amplitude \(t\), continuity at the surface reads

\[
1+R=t,\qquad is(1-R)=-\kappa t .
\]

The second equation gives \(1-R=i\kappa t/s\). Adding the first gives \(t=2s/(s+i\kappa)\), hence

\[
\frac{|t|^2}{s}=\frac{4s}{s^2+\kappa^2}.
\]

Seen from the gap, the same surface obeys \(-\kappa(1-r)=is(1+r)\), so

\[
r=\frac{\kappa+is}{\kappa-is},\qquad \mathrm{Im}\,r=\frac{2\kappa s}{\kappa^2+s^2}.
\]

Thus \(|t|^2/s=2\,\mathrm{Im}\,r/\kappa\). This is the emission strength per unit flux of a thermally filled incoming wave, and by the balance argument it applies to any reciprocal body. For two identical bodies the tunnelling probability is

\[
\tau=\frac{4(\mathrm{Im}\,r)^2e^{-2\kappa d}}{|1-r^2e^{-2\kappa d}|^2}.
\]

## The natural scale is \(1/d\)

Suppose first that reflections back and forth are weak, so the denominator is close to one, and that \(r\) hardly varies with \(k\) when \(k\gg k_0\). A ring in the \(k\)-plane has area \(2\pi k\,dk\), so the number of available waves grows as \(k\,dk\). The heat at one frequency is then distributed as

\[
k\,e^{-2\kappa d}\,dk .
\]

The first factor favours large \(k\), the second suppresses it. With \(k_0d\ll1\) we may set \(\kappa\approx k\). The derivative of \(ke^{-2kd}\) is \((1-2kd)e^{-2kd}\), so the peak is at \(k=1/(2d)\). The mean is

\[
\langle k\rangle=
\frac{\int_0^\infty k^2e^{-2kd}dk}{\int_0^\infty ke^{-2kd}dk}
=\frac{2/(2d)^3}{1/(2d)^2}=\frac1d .
\]

Within this weight, with \(r\) held constant, retardation (the difference between \(k\) and \(\kappa\)) changes the mean very little. Since \(k\,dk=\kappa\,d\kappa\), the weight in \(\kappa\) is \(4d^2\kappa e^{-2\kappa d}\), normalised to one. Expanding \(k\approx\kappa+k_0^2/(2\kappa)\) gives

\[
\langle k\rangle\approx\frac1d+\frac{k_0^2}{2}\,4d^2\int_0^\infty e^{-2\kappa d}d\kappa
=\frac1d\left[1+(k_0d)^2\right].
\]

The expansion fails for \(\kappa\lesssim k_0\), but that region affects the bracket only at order \((k_0d)^3\). For our numbers \((k_0d)^2=3.95\times10^{-5}\), and direct integration gives \(\langle k\rangle d=1.000039\).

The required ratio is

\[
\boxed{\frac{1/d}{k_0}=\frac{\lambda}{2\pi d}
=\frac{10\,000\ \mathrm{nm}}{2\pi\times10\ \mathrm{nm}}\approx159}
\]

In wavevectors, this compares \(100\ \mu\mathrm m^{-1}\) with \(0.628\ \mu\mathrm m^{-1}\). At fixed wavelength, doubling the gap halves the ratio. At fixed gap, doubling the wavelength doubles it. The ratio falls to one when \(d=\lambda/2\pi\), about 1.6 µm here; near that gap the approximation \(k_0d\ll1\) has failed.

"Of order \(1/d\)" describes a broad distribution. The fraction of the weight below \(k=u/d\) is

\[
4\int_0^u v e^{-2v}dv=1-(1+2u)e^{-2u}.
\]

It reaches 5% at \(u=0.178\) and 95% at \(u=2.37\). The central 90% thus runs from about 28 to 378 times \(k_0\). At \(k=1/d\) itself the tunnelling factor is \(e^{-2}\approx0.135\).

## The bodies must be able to absorb such waves

A small gap does not create large-\(k\) heat flow by itself. In a lossless dielectric of index \(n\), waves propagate only for \(k<nk_0\). Beyond that limit the field decays inside the body too, \(r\) is real, and \(\tau=0\) away from any undamped resonance; for \(\varepsilon>1\) there is none. In the range \(k_0<k<nk_0\), \(|r|=1\) at any gap, and as \(d\to0\) the factor \(e^{-2\kappa d}\) tends to one. Writing \(r=e^{i\phi}\), the numerator of \(\tau\) is \(4\sin^2\phi\) and the denominator \(|1-e^{2i\phi}|^2=4\sin^2\phi\), so \(\tau=1\). The mean evanescent wavevector is then

\[
\frac{\langle k\rangle}{k_0}=\frac{\int_1^n u^2du}{\int_1^n u\,du}
=\frac23\,\frac{n^3-1}{n^2-1}.
\]

For \(n=2.3\) this is 1.735; at a 10 nm gap the mean is 1.734, almost the same. The figure of 159 has no bearing on the heat flow in this case.

In an absorbing body, let \(\kappa_2=\sqrt{k^2-\varepsilon k_0^2}\) describe the decay inside. Replacing \(iq\) by \(-\kappa_2\) in the reflection formula gives

\[
r_p=\frac{\varepsilon\kappa-\kappa_2}{\varepsilon\kappa+\kappa_2},
\qquad
r_s=\frac{\kappa-\kappa_2}{\kappa+\kappa_2}.
\]

When \(k^2\gg|\varepsilon|k_0^2\) and \(k\gg k_0\), both decay constants approach \(k\), so

\[
r_p\to\frac{\varepsilon-1}{\varepsilon+1}.
\]

For s polarisation, \(\kappa_2^2=\kappa^2-(\varepsilon-1)k_0^2\) gives \(\kappa_2\approx\kappa-(\varepsilon-1)k_0^2/(2\kappa)\), and hence \(r_s\approx(\varepsilon-1)k_0^2/(4\kappa^2)\). This is tiny at \(k\sim1/d\). The estimate therefore needs absorption of p-polarised fields, and the absorption must be strong enough. Waves with \(k_0<k<nk_0\) still tunnel with \(\tau\approx1\) and, in both polarisations together, contribute about \((n^2-1)k_0^2\) to \(\int k\tau\,dk\). The waves near \(1/d\) contribute about \((\mathrm{Im}\,r_p)^2/d^2\). The scale \(1/d\) therefore governs the heat only when \((\mathrm{Im}\,r_p)^2\gg(n^2-1)(k_0d)^2\). Polar crystals meet this condition close to their surface phonon resonance, not at every wavelength. In the GaN model below, \(\varepsilon=3.49+0.016i\) at 10 µm, so the left side is about \(2.5\times10^{-6}\) and the right side about \(10^{-4}\). At that wavelength 97% of the evanescent heat has \(k<5k_0\), the mean of \(k/k_0\) is 5.6 rather than 159, and doubling the gap lowers the mean by a factor 2.8 rather than 2. A metal with very large \(|\varepsilon|\) can violate the condition \(k^2\gg|\varepsilon|k_0^2\) and needs separate treatment.

## What a surface resonance changes

If \(\varepsilon=-1+i\varepsilon''\) with small \(\varepsilon''\), then \(r_p=1+2i/\varepsilon''\), which is large and nearly imaginary. Repeated reflection can no longer be neglected. Put \(r\approx iR\), \(y=2kd\) and \(L=\ln R^2\). Then

\[
\tau=\frac{4R^2e^{-y}}{(1+R^2e^{-y})^2}
=\mathrm{sech}^2\!\left(\frac{y-L}{2}\right).
\]

Tunnelling is complete at \(y=L\), or \(k=(\ln R)/d\), where the strong surface response compensates the decay across the gap.

To find the mean, set \(x=y-L\) and extend the lower limit to \(-\infty\), which is accurate for large \(R\). Two integrals are needed. The first is \(\int\mathrm{sech}^2(x/2)\,dx=4\). For the second, \(\mathrm{sech}^2(x/2)=4\sum_{m\ge1}(-1)^{m+1}me^{-mx}\) at \(x>0\), so

\[
\int_{-\infty}^{\infty}x^2\,\mathrm{sech}^2\frac x2\,dx
=16\sum_{m=1}^\infty\frac{(-1)^{m+1}}{m^2}=\frac{4\pi^2}{3}.
\]

Odd powers of \(x\) integrate to zero. With the mode weight \(y\,dy\),

\[
\langle k\rangle d=\frac12\,\frac{\int y^2\tau\,dy}{\int y\,\tau\,dy}
\approx\frac12\,\frac{4L^2+4\pi^2/3}{4L}
=\frac L2+\frac{\pi^2}{6L}.
\]

The scale remains \(1/d\), but its prefactor grows logarithmically with the strength of the resonance.

## Two gallium nitride surfaces

GaN is a polar crystal with a surface phonon resonance in the thermal infrared. Its response is modelled by one oscillator,

\[
\varepsilon(\nu)=\varepsilon_\infty
\frac{\nu_L^2-\nu^2-i\gamma\nu}{\nu_T^2-\nu^2-i\gamma\nu},
\]

where \(\nu\) is the wavenumber \(1/\lambda\). Rough typical parameters are \(\varepsilon_\infty=5.3\), \(\nu_T=560\), \(\nu_L=740\) and \(\gamma=6\ \mathrm{cm^{-1}}\). Neglecting damping, \(\varepsilon=-1\) gives \(\varepsilon_\infty(\nu_L^2-\nu^2)=\nu^2-\nu_T^2\), so

\[
\nu_s=\sqrt{\frac{\varepsilon_\infty\nu_L^2+\nu_T^2}{\varepsilon_\infty+1}}
\approx714\ \mathrm{cm^{-1}},
\]

or a wavelength of 14.0 µm. The free-space wavevector there is \(0.449\ \mu\mathrm m^{-1}\), and the basic ratio becomes \(100/0.449\approx223\).

At this resonance \(|r|=14.6\). Using it for \(R\) gives \(L=5.36\) and \(\langle k\rangle d\approx2.68+0.31=2.99\). Integration with the full complex \(r_p\) in the large-\(k\) limit gives 2.98.

The total heat flow needs a sum over frequency. In the lossless reference body, the modes in \(dq\) have density \(dq/2\pi\) and normal speed \(d\omega/dq\) at fixed \(k\), so they bring energy at the rate \(\Theta\,d\omega/2\pi\), with \(\Theta=\hbar\omega/(e^{\hbar\omega/k_BT}-1)\). The modes along the surface contribute \(d^2k/(2\pi)^2=k\,dk/2\pi\). For a small temperature difference, the heat-transfer coefficient is

\[
h=\sum_{s,p}\int_0^\infty d\omega\,
\frac{1}{4\pi^2}\frac{\partial\Theta}{\partial T}
\int k\,\tau\,dk .
\]

At 300 K the evanescent part is about \(2\times10^4\ \mathrm{W/(m^2K)}\), against \(6.12\ \mathrm{W/(m^2K)}\) for black bodies in the far field. Weighted by heat, the mean wavevector is about \(210\ \mu\mathrm m^{-1}\), or \(2.1/d\), and the mean of \(k/k_0\) is about 480. The central 90% of the heat lies between about \(\kappa d=0.6\) and 3.8. The simple estimate has the right order; this resonant material lies above it.

The heat enhancement is about 3300. It is neither 159 nor its square, 25 300. The square compares areas in the \(k\)-plane, whereas \(h\) also depends on how well each wave tunnels and on the thermal energy at its frequency.

If \(r\) depends on frequency alone, substituting \(k=u/d\) in \(\int k\tau\,dk\) gives a factor \(1/d^2\). At fixed material and temperature, doubling the gap should halve the mean wavevector and quarter \(h\). The full calculation, with retardation and both polarisations, gives reduction factors of 2.01 and 3.98 between 10 and 20 nm.

## How far the model can be trusted

The electromagnetic simplifications matter little here. Taking the large-\(k\) limit changes the p-polarised part of \(h\) by \(-0.07\%\). The s-polarised share is 0.10% of the evanescent total. Propagating waves have \(\tau\le1\), so they can add at most the blackbody value, 0.03% of that total.

Material data and geometry matter more. Real GaN is uniaxial. Let its axis be normal to the surface, with permittivity \(\varepsilon_\parallel\) along the axis and \(\varepsilon_\perp\) across it. At large \(k\) the electric field derives from a potential \(\phi\) that obeys \(\varepsilon_\parallel\phi''=\varepsilon_\perp k^2\phi\) inside the crystal. With depth \(\zeta\) it varies as \(e^{-k\zeta\sqrt{\varepsilon_\perp/\varepsilon_\parallel}}\), taking the root with positive real part. Where the two permittivities have opposite signs and damping is weak, this is mainly an oscillation. Continuity of \(\varepsilon_\parallel\phi'\) at the surface then puts \(\sqrt{\varepsilon_\perp\varepsilon_\parallel}\) in place of \(\varepsilon\) in the large-\(k\) formula. As a trial, setting the axial phonon wavenumbers somewhat below the in-plane ones, at 530 and 735 cm\(^{-1}\), raises \(h\) by about 5% and hardly changes the mean wavevector. Doubling the phonon damping raises \(h\) by 20% and lowers the mean to about \(1.8/d\). A residual carrier density of \(10^{16}\ \mathrm{cm^{-3}}\), with rough mobility \(1000\ \mathrm{cm^2/Vs}\) and mass 0.2 electron masses, adds 1.8% in a local Drude model. Its Debye length of 36 nm exceeds the gap, so a local model is not justified for these carriers and their true effect remains open. In the same local model this added heat lies at low frequency and raises the mean of \(k/k_0\) from about 480 to about 635. At the same mobility, \(10^{17}\ \mathrm{cm^{-3}}\) adds 16% to \(h\) and \(10^{18}\ \mathrm{cm^{-3}}\) doubles it, so the values above apply only to nearly undoped material. The result is also sensitive to the gap itself: a uniform error from 10 to 9 nm raises \(h\) by 23% and the mean wavevector by 11%. Roughness and tilt, which make the gap vary from place to place, are not included. The GaN values are therefore model estimates, not measured performance.

The growth as \(1/d\) must also end at atomic scales, where a local permittivity no longer describes the crystal. For a rough lattice period of 0.5 nm, the mean wavevector at 10 nm is 3.4% of the zone-edge value \(\pi/(0.5\ \mathrm{nm})\), so the waves still span many lattice periods. The numerical output lists the remaining values.

## Values computed for the example and the checks

```
gap d: 10 nm
reference wavelength: 10 um
temperature: 300 K
Wien wavelength at this temperature: 9.659 um
free-space k0: 0.6283 1/um
gap wavevector 1/d: 100 1/um
ratio (1/d)/k0: 159.2
ratio squared (k-plane areas): 2.533e+04
tunnelling factor exp(-2 kappa d) at k = 1/d: 0.1353
weak tunnelling: peak k d: 0.5
weak tunnelling: mean k d: 1.000039
weak tunnelling: retardation term (k0 d)^2: 3.95e-05
weak tunnelling: 5% point of k d: 0.178
weak tunnelling: 95% point of k d: 2.37
weak tunnelling: 5% point of k/k0: 28.3
weak tunnelling: 95% point of k/k0: 378
lossless dielectric, index: 2.3
lossless dielectric, mean evanescent k/k0: 1.74
GaN high-frequency permittivity (rough): 5.3
GaN TO wavenumber (rough): 560 1/cm
GaN LO wavenumber (rough): 740 1/cm
GaN damping (rough): 6 1/cm
GaN surface-mode wavenumber: 714.4 1/cm
GaN surface-mode wavelength: 14 um
k0 at surface mode: 0.4489 1/um
(1/d)/k0 at surface mode: 223
|r| at surface mode: 14.6
mean k d at surface mode: 2.98
GaN heat-weighted mean k: 214 1/um
GaN heat-weighted mean k d: 2.14
GaN heat-weighted mean k/k0: 478
GaN 5% point of kappa d: 0.609
GaN 95% point of kappa d: 3.83
GaN evanescent h: 2.05e+04 W/(m2 K)
blackbody h: 6.12 W/(m2 K)
GaN h / blackbody h: 3.34e+03
h(10 nm)/h(20 nm): 3.981
mean k(10 nm)/mean k(20 nm): 2.009
large-k limit: change of p-wave h: -0.073 %
s-polarised share of h: 0.099 %
propagating waves, upper bound / h: 0.03 %
axial TO wavenumber (rough): 530 1/cm
axial LO wavenumber (rough): 735 1/cm
anisotropy: change of h: 4.9 %
anisotropy: mean k d: 2.17
doubled damping: change of h: 20 %
doubled damping: mean k d: 1.77
free-carrier density (rough): 1e+16 1/cm3
carrier mass / electron mass (rough): 0.2
carrier mobility (rough): 1000 cm2/Vs
carriers, local Drude: change of h: 1.8 %
carriers, local Drude: mean k d: 2.12
carrier Debye length: 36.4 nm
lattice period (rough): 0.5 nm
mean k / zone-edge wavevector: 0.034
gap 1 nm smaller: change of h: 23.4 %
gap 1 nm smaller: change of mean k: 11.1 %
```
